# Facet Lengths and Facet Survival in Two-Dimensional Crystal Growth: a numerical check

```python
"""
Facet lengths of a growing convex two-dimensional crystal.

Facet i has outward normal angle theta[i], distance c[i] = h[i] + v[i]*t from
the origin, and constant speed v[i] > 0. For a facet j at angle a clockwise and
a facet k at angle b counterclockwise from i (both between 0 and pi), define
  G_jk = (c_j - c_i cos a)/sin a + (c_k - c_i cos b)/sin b.
Results under test:
  length of i = max(0, min over pairs G_jk);
  its rate is the time derivative of G_jk for the present neighbours;
  i disappears exactly when v_i exceeds the minimum, over pairs with a+b < pi,
  of V_jk = (v_j sin b + v_k sin a)/sin(a+b).
Independent roads: clipping a large square by half-planes, and following the
corners of the polygon while removing facets of zero length.
The example is a silicon seed regrowing into amorphous silicon (nm, min, eV, K).
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import quad


def clipped_lengths(theta, c):
    """Edge lengths measured on the polygon cut out by the half-planes."""
    size = 1000.0
    poly = [np.array(p) for p in
            [(-size, -size), (size, -size), (size, size), (-size, size)]]
    normals = np.column_stack([np.cos(theta), np.sin(theta)])
    for n, dist in zip(normals, c):
        new = []
        for p, q in zip(poly, poly[1:] + poly[:1]):
            dp, dq = n @ p - dist, n @ q - dist
            if dp <= 0:
                new.append(p)
            if dp * dq < 0:
                new.append(p + (q - p) * dp / (dp - dq))
        poly = new
    points = np.array(poly)
    lengths = []
    for n, dist in zip(normals, c):
        on_line = points[np.abs(points @ n - dist) < 1e-8]
        s = on_line @ np.array([-n[1], n[0]])
        lengths.append(s.max() - s.min() if len(s) > 1 else 0.0)
    return np.array(lengths)


def follow_corners(theta, h, v):
    """Death times from moving corners; infinity means survival."""
    alive = list(range(len(theta)))
    death = np.full(len(theta), np.inf)
    t = 0.0
    while True:
        corners = []
        for q, i in enumerate(alive):
            pair = [i, alive[(q + 1) % len(alive)]]
            matrix = np.column_stack([np.cos(theta[pair]), np.sin(theta[pair])])
            right = np.column_stack([h[pair] + v[pair] * t, v[pair]])
            corners.append(np.linalg.solve(matrix, right))
        events = []
        for q, i in enumerate(alive):
            tangent = np.array([-np.sin(theta[i]), np.cos(theta[i])])
            length, rate = tangent @ (corners[q] - corners[q - 1])
            if rate < -1e-12:
                events.append((-length / rate, i))
        if not events:
            return death
        wait, gone = min(events)
        t += wait
        death[gone] = t
        alive.remove(gone)


def half_length(c_i, c_other, angle):
    return (c_other - c_i * np.cos(angle)) / np.sin(angle)


def facet_pairs(theta, i):
    """All (j, a, k, b): j clockwise by a, k counterclockwise by b."""
    turn = (theta - theta[i]) % (2 * np.pi)
    others = [j for j in range(len(theta))
              if j != i and abs(turn[j] - np.pi) > 1e-9]
    left = [(j, 2 * np.pi - turn[j]) for j in others if turn[j] > np.pi]
    right = [(k, turn[k]) for k in others if turn[k] < np.pi]
    return [(j, a, k, b) for j, a in left for k, b in right]


def pair_values(theta, c, i):
    return np.array([half_length(c[i], c[j], a) + half_length(c[i], c[k], b)
                     for j, a, k, b in facet_pairs(theta, i)])


def formula_lengths(theta, c):
    return np.array([max(0.0, pair_values(theta, c, i).min())
                     for i in range(len(theta))])


def formula_deaths(theta, h, v):
    result = []
    for i in range(len(theta)):
        start, slope = pair_values(theta, h, i), pair_values(theta, v, i)
        falling = slope < -1e-12
        result.append((start[falling] / -slope[falling]).min()
                      if falling.any() else np.inf)
    return np.array(result)


def threshold(theta, v, i):
    values = [(v[j] * np.sin(b) + v[k] * np.sin(a)) / np.sin(a + b)
              for j, a, k, b in facet_pairs(theta, i) if a + b < np.pi - 1e-9]
    return min(values) if values else np.inf


def neighbour_rate(theta, v, i):
    n = len(theta)
    before, after = (i - 1) % n, (i + 1) % n
    a = (theta[i] - theta[before]) % (2 * np.pi)
    b = (theta[after] - theta[i]) % (2 * np.pi)
    return half_length(v[i], v[before], a) + half_length(v[i], v[after], b)


# ---------- random convex seeds ----------
rng = np.random.default_rng(7)
seeds = facets = vanished = grew_then_died = slower_died = no_threshold = 0
while seeds < 120:
    n = int(rng.integers(4, 9))
    theta = np.sort(rng.uniform(0, 2 * np.pi, n))
    gaps = np.diff(np.append(theta, theta[0] + 2 * np.pi))
    if gaps.min() < 0.3 or gaps.max() > 2.6:
        continue
    h = 1 + rng.uniform(-0.03, 0.03, n)
    v = rng.uniform(0.3, 3.0, n)
    initial = clipped_lengths(theta, h)
    if initial.min() < 0.05:
        continue
    seeds += 1
    facets += n
    for t in (0.0, 0.3, 1.0, 4.0):
        assert np.allclose(clipped_lengths(theta, h + v * t),
                           formula_lengths(theta, h + v * t), atol=1e-7)
    dt = 1e-4
    measured_rate = (clipped_lengths(theta, h + v * dt) - initial) / dt
    rate = np.array([neighbour_rate(theta, v, i) for i in range(n)])
    assert np.allclose(measured_rate, rate, atol=1e-6)
    death = follow_corners(theta, h, v)
    assert np.allclose(death, formula_deaths(theta, h, v), rtol=1e-6)
    assert np.isinf(death[np.argmin(v)])
    dead = np.isfinite(death)
    shrinking = rate < 0
    assert np.all(death[shrinking]
                  <= initial[shrinking] / -rate[shrinking] * (1 + 1e-7))
    vanished += int(dead.sum())
    grew_then_died += int(np.sum(dead & (rate > 0)))
    if dead.any():
        slower_died += int(v[dead].min() < v[~dead].max())
    for i in range(n):
        limit = threshold(theta, v, i)
        trial = v.copy()
        if np.isfinite(limit):
            trial[i] = 0.99 * limit
            assert np.isinf(follow_corners(theta, h, trial)[i])
            trial[i] = 1.01 * limit
            assert np.isfinite(follow_corners(theta, h, trial)[i])
        else:
            no_threshold += 1
            trial[i] = 1000 * v[i]
            assert np.isinf(follow_corners(theta, h, trial)[i])
assert min(vanished, grew_then_died, slower_died, no_threshold) > 0

# ---------- silicon seed, viewed along [1-10] ----------
miller = np.array([(1, 1, 0), (1, 1, 1), (0, 0, 1), (-1, -1, 1),
                   (-1, -1, 0), (-1, -1, -1), (0, 0, -1), (1, 1, -1)])
theta = np.arctan2(miller[:, 2], (miller[:, 0] + miller[:, 1]) / np.sqrt(2))
theta = theta % (2 * np.pi)
family = ["110", "111", "001", "111", "110", "111", "001", "111"]
i110, i111, i001 = 0, 1, 2
distance = {"001": 20.0, "110": 16.0, "111": 20.0}       # nm, chosen
ratio = {"001": 1.0, "110": 0.4, "111": 0.05}            # rough
activation, prefactor, temperature = 2.7, 3e17, 823.0    # eV, nm/min, K; rough
k_ev = boltzmann / charge
thermal = k_ev * temperature


def speeds(temp, factor_111=1.0):
    base = prefactor * np.exp(-activation / (k_ev * temp))
    return np.array([base * ratio[f] * (factor_111 if f == "111" else 1.0)
                     for f in family])


h = np.array([distance[f] for f in family])
v = speeds(temperature)
initial = clipped_lengths(theta, h)
assert initial.min() > 0
death = follow_corners(theta, h, v)
assert np.allclose(death, formula_deaths(theta, h, v), rtol=1e-7)
assert np.isfinite(death[[i001, i110]]).all() and np.isinf(death[i111])
limits = [threshold(theta, v, i) for i in range(8)]
rates = [neighbour_rate(theta, v, i) for i in range(8)]
angle_001 = theta[i001] - theta[i111]
angle_110 = theta[i111] - theta[i110]

print("RANDOM SEEDS")
print(f"seeds: {seeds}, facets: {facets}, vanished facets: {vanished}")
print(f"facets that grew at first and later vanished: {grew_then_died}")
print(f"seeds where a vanished facet was slower than a survivor: {slower_died}")
print(f"facets that no speed can remove: {no_threshold}")
print("SILICON SEED: inputs")
print(f"temperature: {temperature:.0f} K, kT: {thermal:.4f} eV")
print(f"rough activation energy: {activation:.1f} eV")
print(f"rough prefactor: {prefactor:.1e} nm/min")
print(f"angle 001 to 111: {np.degrees(angle_001):.2f} degrees")
print(f"angle 110 to 111: {np.degrees(angle_110):.2f} degrees")
print("SILICON SEED: facets")
for i in (i001, i110, i111):
    print(f"{family[i]}: distance {h[i]:.1f} nm, speed ratio {ratio[family[i]]:.2f}")
    print(f"  speed {v[i]:.3f} nm/min, threshold {limits[i]:.3f} nm/min")
    print(f"  length {initial[i]:.2f} nm, initial rate {rates[i]:.2f} nm/min")
    print(f"  vanishing time {death[i]:.3f} min (inf = survives)")

print("LENGTH HISTORY: time (min); 001, 110, 111 (nm); 111 rate (nm/min)")
history_rates = []
for t in (0.0, 1.0, 2.0, 3.0, 5.0):
    now = clipped_lengths(theta, h + v * t)
    later = clipped_lengths(theta, h + v * (t + 1e-4))
    history_rates.append((later[i111] - now[i111]) / 1e-4)
    print(f"{t:.1f}; {now[i001]:.2f}, {now[i110]:.2f}, {now[i111]:.2f};"
          f" {history_rates[-1]:.3f}")
assert np.all(np.diff(history_rates) < 1e-5)
last_death = max(death[i001], death[i110])
tip = h[i001] + v[i001] * death[i001]
print(f"001 plane distance when it vanishes: {tip:.2f} nm")

# ---------- effects outside the model ----------
print("NEGLECTED EFFECTS")
twin_factor = 3.0
twin_v = speeds(temperature, twin_factor)
twin_death = follow_corners(theta, h, twin_v)
print(f"111 speed-up that would save 001: {v[i001] / limits[i001]:.2f} times")
print(f"111 speed-up that would save 110: {v[i110] / limits[i110]:.2f} times")
print(f"with 111 speed times {twin_factor:.0f}: 001 vanishes at"
      f" {twin_death[i001]:.3f} min, 110 at {twin_death[i110]:.3f} min")

# Interface energy per area, atomic volume, free-energy gain per atom: all rough.
gamma, volume, drive = 2.5, 0.020, 0.10   # eV/nm^2, nm^3, eV
shift = 1e-3
moved = h.copy()
moved[i001] += shift
perimeter_slope = (clipped_lengths(theta, moved).sum() - initial.sum()) / shift
assert abs(perimeter_slope - 2 * np.tan(angle_001 / 2)) < 1e-6
cap_length = volume * gamma * perimeter_slope   # eV nm


def speed_factor(length):
    """Net attachment rate relative to that of a flat interface."""
    return (-np.expm1(-(drive - cap_length / length) / thermal)
            / -np.expm1(-drive / thermal))


def shrink_rate(length):
    return -2 * half_length(v[i001] * speed_factor(length), v[i111], angle_001)


end_length = 1.0
slow_time = quad(lambda x: 1 / shrink_rate(x), end_length, initial[i001])[0]
plain_time = (initial[i001] - end_length) / -rates[i001]
needed = -thermal * np.log1p(limits[i001] / v[i001] * np.expm1(-drive / thermal))
stall = cap_length / (drive - needed)
assert abs(shrink_rate(stall)) < 1e-8 and slow_time > plain_time
print(f"rough interface energy {gamma:.1f} eV/nm^2, atomic volume {volume:.3f} nm^3")
print(f"rough free-energy gain: {drive:.2f} eV per atom")
print(f"capillary cost on initial 001: {cap_length / initial[i001]:.4f} eV per atom")
print(f"001 speed loss at initial length: {100*(1-speed_factor(initial[i001])):.2f} %")
print(f"001 time to {end_length:.0f} nm: {plain_time:.3f} min without,"
      f" {slow_time:.3f} min with capillarity")
print(f"001 length at which capillarity stops shrinkage: {stall:.3f} nm")

error = 5.0
hot_death = follow_corners(theta, h, speeds(temperature + error))
assert np.array_equal(np.isfinite(hot_death), np.isfinite(death))
print(f"{error:.0f} K hotter: 001 vanishes at {hot_death[i001]:.3f} min,"
      f" 110 at {hot_death[i110]:.3f} min")
incubation = 60.0   # min, rough value for a hotter anneal at 873 K
print(f"rough nucleation delay at 873 K: {incubation:.0f} min")
print(f"last vanishing time / this delay: {last_death / incubation:.3f}")
layer = 0.543 / np.sqrt(3)   # nm, from the rough cubic cell edge
advance = v[i111] * last_death
print(f"111 advance by last vanishing: {advance:.2f} nm")
print(f"111 layer spacing: {layer:.3f} nm; layers added: {advance / layer:.1f}")
print("all good")
```

It prints:

```
RANDOM SEEDS
seeds: 120, facets: 614, vanished facets: 93
facets that grew at first and later vanished: 5
seeds where a vanished facet was slower than a survivor: 27
facets that no speed can remove: 143
SILICON SEED: inputs
temperature: 823 K, kT: 0.0709 eV
rough activation energy: 2.7 eV
rough prefactor: 3.0e+17 nm/min
angle 001 to 111: 54.74 degrees
angle 110 to 111: 35.26 degrees
SILICON SEED: facets
001: distance 20.0 nm, speed ratio 1.00
  speed 8.774 nm/min, threshold 0.760 nm/min
  length 20.71 nm, initial rate -11.33 nm/min
  vanishing time 1.827 min (inf = survives)
110: distance 16.0 nm, speed ratio 0.40
  speed 3.510 nm/min, threshold 0.537 nm/min
  length 24.03 nm, initial rate -8.41 nm/min
  vanishing time 2.858 min (inf = survives)
111: distance 20.0 nm, speed ratio 0.05
  speed 0.439 nm/min, threshold 6.170 nm/min
  length 9.78 nm, initial rate 15.89 nm/min
  vanishing time inf min (inf = survives)
LENGTH HISTORY: time (min); 001, 110, 111 (nm); 111 rate (nm/min)
0.0; 20.71, 24.03, 9.78; 15.895
1.0; 9.37, 15.62, 25.68; 15.895
2.0; 0.00, 7.21, 39.87; 6.079
3.0; 0.00, 0.00, 45.22; 0.931
5.0; 0.00, 0.00, 47.08; 0.931
001 plane distance when it vanishes: 36.03 nm
NEGLECTED EFFECTS
111 speed-up that would save 001: 11.55 times
111 speed-up that would save 110: 6.53 times
with 111 speed times 3: 001 vanishes at 2.254 min, 110 at 4.476 min
rough interface energy 2.5 eV/nm^2, atomic volume 0.020 nm^3
rough free-energy gain: 0.10 eV per atom
capillary cost on initial 001: 0.0025 eV per atom
001 speed loss at initial length: 1.16 %
001 time to 1 nm: 1.739 min without, 1.827 min with capillarity
001 length at which capillarity stops shrinkage: 0.544 nm
5 K hotter: 001 vanishes at 1.452 min, 110 at 2.271 min
rough nucleation delay at 873 K: 60 min
last vanishing time / this delay: 0.048
111 advance by last vanishing: 1.25 nm
111 layer spacing: 0.314 nm; layers added: 4.0
all good
```
